# Uniform Injection as an Upper Bound on Planar Contact Resistance

## The situation

A metal pad lies on a thin conducting semiconductor layer. Current arrives sideways through the layer, passes under the front edge of the pad and climbs into the metal. It can cross the interface near the front, which spares it the sheet but crowds it into a small area. It can also spread to the rear, which uses the whole interface but costs a longer path in the sheet.

The actual division follows from a differential equation. Can the resistance be bounded without solving it? Suppose the current crossed the interface evenly. Its dissipation is easy to compute, and the question is what that number says about the real contact.

## Simplest case: two places to cross

Replace the interface by two equal resistors $a$, one at the front and one at the rear, joined by a sheet resistor $r$. Both resistors $a$ lead to the metal. Let unit current enter at the front, and let a fraction $f$ go to the rear. The dissipated power is

$$p(f)=a(1-f)^2+(a+r)f^2 .$$

Setting $p'(f)=-2a(1-f)+2(a+r)f=0$ gives $a(1-f)=(a+r)f$. This says that the voltage drops along the two paths are equal, which is Kirchhoff's voltage law. Since $p''=2(2a+r)>0$, the physical division is the one of least dissipation. Its power at unit current is the resistance of $a$ in parallel with $a+r$:

$$R_2=\frac{a(a+r)}{2a+r}.$$

The even division $f=1/2$ conserves current but generally violates the voltage law. It gives $p(1/2)=a/2+r/4$, and the excess is

$$\frac{2a+r}{4}-\frac{a(a+r)}{2a+r}
=\frac{(2a+r)^2-4a^2-4ar}{4(2a+r)}
=\frac{r^2}{4(2a+r)}\ge 0 .$$

For $r\ll a$ the excess is about $r^2/(8a)$, of second order in $r$, whereas the sheet term $r/4$ is of first order. The even division therefore gives the first sheet correction correctly. The continuous contact should behave likewise, with another fraction in place of $1/4$.

## The continuous contact

The contact has length $L$ and width $w$, and the layer has the same width. Let $x$ run from the rear edge, $x=0$, to the front edge, $x=L$. The assumptions are:

- the metal is an equipotential, taken as zero;
- the interface is linear, with uniform specific resistance $\rho_c$;
- the layer beneath is linear, with uniform sheet resistance $R_s$, and so thin that its potential $V(x)$ does not vary with depth;
- current $I$ enters at the front and leaves only through the metal.

Let $i(x)$ be the sheet current flowing towards the rear. A slice from $x$ to $x+dx$ receives $i(x+dx)$ and passes on $i(x)$. The difference crosses the interface with density $J$, so

$$J=\frac{i'}{w},\qquad i(0)=0,\qquad i(L)=I .$$

Current runs from high to low potential, here towards smaller $x$, so $V$ rises with $x$. A strip of length $dx$ has resistance $R_s\,dx/w$. Hence

$$V'=\frac{R_s}{w}\,i,\qquad V=\rho_cJ=\frac{\rho_c}{w}\,i' .$$

Differentiating the second relation and inserting the first gives

$$\rho_c i''=R_s i .\tag{1}$$

The contact resistance is $R=V(L)/I$. It includes the sheet beneath the pad but not the layer in front of it.

## Dissipation and Thomson's principle

The sheet strip dissipates $(R_s\,dx/w)i^2$. The interface strip has resistance $\rho_c/(w\,dx)$ and carries $i'dx$, so it dissipates $(\rho_c/w)i'^2dx$. For any current profile the total is

$$P[i]=\frac1w\int_0^L\left(R_s i^2+\rho_c i'^2\right)dx .\tag{2}$$

For the true current, integration by parts and equation (1) give

$$\int_0^L\rho_c i'^2dx=\rho_c I\,i'(L)-\int_0^L\rho_c i\,i''dx
=\rho_c I\,i'(L)-\int_0^LR_s i^2dx .$$

The sheet terms cancel in (2), and $P[i]=I\rho_c i'(L)/w=I\,V(L)=I^2R$, as energy conservation requires.

Now take another profile $i+\delta$ that conserves current and has the same end values, so $\delta(0)=\delta(L)=0$. It need not satisfy (1). Expanding the squares,

$$P[i+\delta]=P[i]+P[\delta]+\frac2w\int_0^L(R_s i\delta+\rho_c i'\delta')dx .$$

In the last integral,

$$\int_0^L\rho_c i'\delta'dx=\big[\rho_c i'\delta\big]_0^L-\int_0^L\rho_c i''\delta\,dx
=-\int_0^LR_s i\delta\,dx .$$

The boundary term vanishes because $\delta$ does, and the rest follows from (1). The cross term is therefore zero:

$$P[i+\delta]=I^2R+P[\delta]\ge I^2R .\tag{3}$$

This is Thomson's principle for the contact: among current distributions with the prescribed total and ends, the physical one dissipates least. The excess of a trial equals the dissipation of its difference from the true current.

The end conditions matter. The trial $i/I=0.2+0.8x/L$ lets a fifth of the current escape through the rear edge without paying for the rest of its path. Its dissipation can lie below $I^2R$, and the example below shows a case.

## Uniform injection

Uniform injection means $J=I/(wL)$, hence

$$i_0(x)=I\frac{x}{L}.$$

It has the correct ends. Its dissipation is

$$\frac{P[i_0]}{I^2}=\frac{R_s}{w}\int_0^L\frac{x^2}{L^2}dx+\frac{\rho_c}{w}\int_0^L\frac{dx}{L^2}
=\frac{R_sL}{3w}+\frac{\rho_c}{wL}.$$

Define the interface resistance $R_{\rm int}=\rho_c/(wL)$ and the sheet resistance beneath the pad, end to end, $R_{\rm sh}=R_sL/w$. The third is the mean of $(x/L)^2$: the sheet carries full current only at the front edge. Moreover $i_0''=0$ while $R_si_0\ne0$ for $x>0$, so $i_0$ is not the true current. Then $\delta\neq0$, $P[\delta]>0$, and (3) gives

$$R<R_{\rm int}+\tfrac13R_{\rm sh}\tag{4}$$

for every finite $L$ and nonzero $R_s$.

The limit $R_s\to0$ checks the first term: the sheet becomes an equipotential, injection becomes uniform, and $R\to R_{\rm int}$.

If $\rho_c$ and $R_s$ vary along $x$, equation (1) becomes $(\rho_ci')'=R_si$ and the same cancellation occurs. Uniform injection then gives

$$R\le\frac{1}{wL^2}\int_0^L\left[\rho_c(x)+R_s(x)x^2\right]dx .$$

The factor one third belongs to a uniform sheet, and the interface term now contains the mean of $\rho_c$.

## How closely a short contact approaches the bound

For a short contact $R_{\rm int}$ dominates, so $R/R_{\rm int}\to1$ would say nothing about the third. The useful question is whether the sheet contribution $R-R_{\rm int}$ itself approaches $R_{\rm sh}/3$. This requires an upper limit on the gap $P[\delta]/I^2$, where now $\delta=i_0-i$.

Subtracting (1) from the corresponding expression for $i_0$ gives

$$\rho_c\delta''-R_s\delta=-R_si_0 .$$

Multiply by $-\delta$ and integrate. Since $-\int\rho_c\delta\delta''dx=\int\rho_c\delta'^2dx$,

$$wP[\delta]=\int_0^L(\rho_c\delta'^2+R_s\delta^2)dx=\int_0^LR_si_0\delta\,dx .$$

To estimate the right side, introduce $\eta$ with $\rho_c\eta''=-R_si_0$ and $\eta(0)=\eta(L)=0$. Two integrations give

$$\eta=\frac{R_sI}{6\rho_cL}(L^2x-x^3),\qquad
\eta'=\frac{R_sI}{6\rho_cL}(L^2-3x^2).$$

Then $wP[\delta]=-\rho_c\int\eta''\delta\,dx=\rho_c\int\eta'\delta'dx$. By the Cauchy–Schwarz inequality,

$$(wP[\delta])^2\le\rho_c\!\int_0^L\!\eta'^2dx\;\;\rho_c\!\int_0^L\!\delta'^2dx
\le\rho_c\!\int_0^L\!\eta'^2dx\;\;wP[\delta].$$

The second step holds because $wP[\delta]$ contains $\rho_c\int\delta'^2dx$ plus a nonnegative sheet term. Divide by $wP[\delta]$. With

$$\int_0^L(L^2-3x^2)^2dx=L^5\left(1-2+\tfrac95\right)=\tfrac45L^5,$$

the result is

$$\frac{P[\delta]}{I^2}\le\frac{\rho_c}{w}\,\frac{R_s^2}{36\rho_c^2L^2}\,\frac{4L^5}{5}
=\frac{R_s^2L^3}{45\rho_cw}.\tag{5}$$

Define the transfer length $L_T=\sqrt{\rho_c/R_s}$ and $u=L/L_T$. Dividing (5) by $R_{\rm sh}/3=R_sL/(3w)$ gives $R_sL^2/(15\rho_c)=u^2/15$. Therefore

$$1-\frac{u^2}{15}\le\frac{R-R_{\rm int}}{R_{\rm sh}/3}<1 .\tag{6}$$

Equality in (4) is approached, though not reached, as $L/L_T\to0$. "Short" means short compared with $L_T$.

## Comparison with the explicit solution

Equation (1) with its end values is solved by $i=I\sinh(x/L_T)/\sinh u$. Evaluating $V(L)=\rho_ci'(L)/w$ and using $\rho_c/L_T=R_sL_T$,

$$R=\frac{R_sL_T}{w}\coth u .$$

For small $u$,

$$\coth u=\frac1u\,\frac{1+u^2/2+u^4/24+\dots}{1+u^2/6+u^4/120+\dots}
=\frac1u+\frac u3-\frac{u^3}{45}+\dots$$

The coefficients in the quotient are $1/2-1/6=1/3$ and $1/24-1/120-(1/3)(1/6)=-1/45$. The first two terms reproduce the bound, and the third shows that (5) has the correct leading coefficient. A resistor ladder of 4000 cells, reduced by series and parallel combination, gives a gap of $0.9990$ times $u^3/45$ at $u=0.1$, in units of $R_sL_T/w$.

In the opposite limit, $\coth u\to1$ and $R$ tends to the constant $R_sL_T/w$, while the right side of (4) grows with $L$. The bound stays true but becomes poor, because uniform injection sends current to a rear region that the real current hardly uses.

A better trial for a long contact injects uniformly over a front part of length $\ell\le L$ and leaves the rest idle. This profile is continuous and has the correct ends, so (3) applies:

$$R\le\frac{\rho_c}{w\ell}+\frac{R_s\ell}{3w}.$$

The derivative with respect to $\ell$ vanishes when $\rho_c/\ell^2=R_s/3$, that is, at $\ell=\sqrt3\,L_T$. If $L$ is at least this long, $R\le(2/\sqrt3)R_sL_T/w$, which is about 15% above the long-contact limit.

## Numbers for a contact on n-InP

Take a heavily doped n-InP layer at 300 K with electron density $n=5\times10^{18}$ cm⁻³, mobility $\mu=1500$ cm²/Vs and thickness $t=200$ nm. The alloyed contact has $\rho_c=10^{-6}$ Ω cm², $w=10$ µm and $L=1$ µm. These are rough typical parameters, not data for a particular device. With $q$ the elementary charge,

$$R_s=\frac1{qn\mu t}=41.61\ \Omega\text{ per square},\qquad L_T=1.550\ \text{µm},\qquad u=0.645 .$$

The two terms are

$$R_{\rm int}=\frac{10^{-6}}{10^{-3}\times10^{-4}}=10.000\ \Omega,\qquad
\frac{R_{\rm sh}}3=\frac{4.161}{3}=1.387\ \Omega ,$$

with lengths in centimetres. The bound is $11.387$ Ω. The ladder gives $R=11.350$ Ω, as does the hyperbolic formula. The gap is $0.037$ Ω, about 0.3% of $R$, and (5) allows at most $0.0385$ Ω.

The forbidden leaky trial gives

$$0.8^2(10.000)+\left(0.04+0.16+\tfrac{0.64}{3}\right)(4.161)=8.12\ \Omega ,$$

well below $R$.

With everything but the length held fixed, the sheet model gives:

| $L$ (µm) | $R$ (Ω) | bound (Ω) | $(R-R_{\rm int})/(R_{\rm sh}/3)$ |
|---|---|---|---|
| 0.2 | 50.277 | 50.277 | 0.999 |
| 1 | 11.350 | 11.387 | 0.973 |
| 2 | 7.508 | 7.774 | 0.904 |
| 5 | 6.471 | 8.935 | 0.645 |

In the first row the two values differ by $0.0003$ Ω, beyond the digits shown. At 5 µm the bound is 38% above $R$. There the partial-injection trial applies, since $\sqrt3L_T\approx2.7$ µm is less than $L$. It gives $(2/\sqrt3)(41.61)(1.550/10)=7.45$ Ω, which is 15% above $R$.

## When the layer has thickness

In a real layer the current must also rise to the interface. Let $y$ run from the bottom, $y=0$, to the interface, $y=t$, and let the isotropic resistivity be $R_st$. In front of the pad the layer continues as an access region, fed uniformly at its far end. The contact resistance is what remains after the sheet resistance of that region is subtracted.

Thomson's principle still holds. Let $\mathbf j$ be the true current density and $\mathbf d$ the difference between trial and truth. Then $\mathbf d$ has no divergence and no normal component on the insulating faces or the feeding face. With potential $\phi$ and $R_st\,\mathbf j=-\nabla\phi$, half the cross term is

$$-\int\nabla\phi\cdot\mathbf d\,d^3r+\int_{\rm contact}\rho_cJd_n\,dA
=\int_{\rm contact}(\rho_cJ-\phi)d_n\,dA=0,$$

because $\phi=\rho_cJ$ at the interface.

As trial beneath the pad, take a density $Ix/(Lwt)$ towards the rear and $(I/wL)(y/t)$ upwards. The rearward flow loses $I/(Lwt)$ per unit length and the upward flow gains the same amount, so current is conserved. The flow vanishes at the bottom and the rear, crosses the interface uniformly, and joins uniform flow in the access region. The horizontal part and the interface give (4) again. The vertical part adds, per $I^2$,

$$R_st\,wL\int_0^t\frac{1}{w^2L^2}\frac{y^2}{t^2}dy=\frac{R_st^2}{3wL}.$$

There is also a lower bound. For a given total $i(x)$, the horizontal dissipation is least when the flow is uniform in depth, by Cauchy–Schwarz, and the vertical dissipation is not negative. Using (3) for the resulting $i(x)$,

$$R_{\rm sheet}\le R_{\rm thick}\le R_{\rm int}+\frac{R_{\rm sh}}3+\frac{R_st^2}{3wL}.\tag{7}$$

Here $R_{\rm sheet}$ is the thin-sheet value. The added term is $t^2/L^2$ times $R_{\rm sh}/3$. The one-third law is thus assured for $t\ll L\ll L_T$, and not in the limit $L\to0$ at fixed thickness.

A two-dimensional resistor network with 5 nm cells and a 0.6 µm access region gives $11.404$ Ω for the 1 µm contact. This exceeds the sheet bound of $11.387$ Ω but respects the corrected bound of $11.442$ Ω. At $L=0.2$ µm, equal to the thickness, the network gives $50.52$ Ω, against a sheet bound of $50.28$ Ω and a corrected bound of $50.55$ Ω. Doubling the cell size changes either network value by less than $0.002$ Ω, so the excess over the sheet bound is not a grid effect. Inequality (4) is a theorem about a thin sheet, and a layer of finite thickness can break it. In these two cases the breach is below 0.5%. By (7) it is at most $R_st^2/(3wL)$, which can be a much larger share of the bound when $\rho_c$ is small.

The network also assumes a local resistivity, which requires a mean free path much shorter than the layer thickness and the pad length. For a degenerate electron gas the mean free path is about $\hbar(3\pi^2n)^{1/3}\mu/q$, with $\hbar$ the reduced Planck constant. The n-InP values above give about 52 nm, a quarter of the 200 nm thickness. The small differences found here therefore describe the resistive model, and a real layer need not follow them to that precision.

## The model beside a real contact

For alloyed contacts on heavily doped n-InP, $10^{-6}$ Ω cm² is an ordinary order of magnitude, but processing can change it severalfold, and $R_{\rm int}$ changes in proportion. The assumption most open to doubt is a uniform layer beneath the metal with the same $R_s$ as outside, since alloying consumes and redopes semiconductor. If $R_s$ beneath the pad were doubled, the bound would rise from $11.39$ to $10.00+2.77=12.77$ Ω. The theorem requires the value beneath the pad.

Depletion gives a more definite estimate. For a fully depleted layer of width $W$ and permittivity $\varepsilon$, the field rises linearly to $qnW/\varepsilon$, so the band bending is $qnW^2/(2\varepsilon)$ in volts. An assumed 0.40 V and relative permittivity 12.5 give $W=10.5$ nm. Removing this from the 200 nm layer at fixed mobility raises $R_s$ to $43.92$ Ω per square and $R$ to $11.42$ Ω, a shift of 0.6%. The bound, recomputed with the same $R_s$, is $11.46$ Ω.

A metal of 0.10 Ω per square, with current leaving at its rear edge, adds $0.0035$ Ω. At 0.10 mA the interface voltage at the front edge is $1.135$ mV, or $0.044$ of $kT/q=25.85$ mV. The n-type layer is positive relative to the metal, which is reverse bias for a barrier at the interface. If the interface followed the thermionic law $J\propto1-e^{-qV/kT}$, then with $v=qV/kT$ the ratio $(1-e^{-v})/v\approx1-v/2$ would fall short of linearity by about 2% there. This would raise the resistance by more than the 0.3% gap and so carry it above the bound, which assumes a linear interface. A comparison at that level would need a smaller current. The thermionic law overstates the effect, since tunnelling through the barrier is important at this doping and reverse bias thins the barrier that electrons from the metal must cross. A WKB estimate for a parabolic barrier with 0.40 V band bending and an electron mass of 0.08 free-electron masses gives about $1-0.15v$ in place of $1-v/2$. The resistance then rises by about 0.5%, which only slightly exceeds the gap. In the sheet model the largest lateral field is $4.16$ V/cm, far below the kV/cm range in which a field-dependent mobility becomes a concern. This value leaves out the higher field that a layer with thickness has close to the front edge of the pad.

The remaining values are in the numerical output below.

## Table of computed values

```
Temperature: 300 K
Electron density: 5.0e+18 cm^-3
Mobility: 1500 cm2/Vs
Layer thickness: 200 nm
Specific interface resistance: 1.0e-06 ohm cm2
Contact width: 10.0 um
Contact length: 1.0 um
Sheet resistance: 41.61 ohm per square
Transfer length: 1.550 um
u = L/L_T: 0.6451
Interface resistance: 10.000 ohm
Sheet resistance beneath, whole: 4.161 ohm
One third of it: 1.387 ohm
Upper bound: 11.3870 ohm
Contact resistance, ladder: 11.3500 ohm
Contact resistance, coth formula: 11.3500 ohm
Gap, bound minus resistance: 0.0370 ohm
Largest gap allowed by theory: 0.0385 ohm
Leaky, forbidden trial gives: 8.120 ohm
Gap/(u^3/45) in reduced units at u = 0.1: 0.99900
Length (um), u, R (ohm), bound (ohm), (R-R_int)/(R_sh/3), 1-u^2/15:
  0.2  0.1290  50.2771  50.2774  0.9989  0.9989
  0.5  0.3225  20.6887  20.6935  0.9931  0.9931
  1.0  0.6451  11.3500  11.3870  0.9733  0.9723
  2.0  1.2901  7.5080  7.7740  0.9041  0.8890
  5.0  3.2253  6.4710  8.9350  0.6447  0.3065
Thick layer: length (um), sheet R, sheet bound, 2D R, 2D bound (ohm):
  0.2  50.2771  50.2774  50.5225  50.5548
  1.0  11.3500  11.3870  11.4041  11.4425
Band bending assumed: 0.40 V
Relative permittivity assumed: 12.5
Depletion width: 10.5 nm
Sheet resistance with depletion: 43.92 ohm per square
Contact resistance with depletion: 11.4228 ohm
Upper bound with depletion: 11.4640 ohm
Metal sheet resistance assumed: 0.10 ohm per square
Resistance added by the metal: 0.0035 ohm
Current: 0.10 mA
Interface voltage at front edge: 1.135 mV
Thermal voltage kT/q: 25.85 mV
Ratio of these voltages: 0.0439
Largest lateral field in sheet: 4.16 V/cm
```
